**Phonon transmission through one altered bond: tests and a SiC example**

Two identical harmonic chains (mass m, spring k, spacing a) joined by a bond k' transmit the energy fraction τ = 1/(1 + η² tan²(qa/2)), where η = k/k' − 1 and q is the wavenumber. The program evolves wave packets by Newton's equations and asserts that the energy fraction past the bond agrees with τ, averaged over the packet, to within 10⁻⁴, with and without an on-site spring. It also asserts both complex amplitudes, using a displacement-force transfer calculation; the largest error printed is 1.7 × 10⁻¹⁴. Diagonalization confirms the bound mode, with squared angular frequency 7.2 k/m for k' = 3k. Heat flowing from a hot half-chain into a cold one agrees with the classical conductance formula within the asserted 1%. For a model SiC–SiC interface with k' = k/3 at 300 K, the output gives 99.8 pW/K per chain, against 191 pW/K for k' = k. Sideways coupling, estimated on a square lattice, lowers the weak-bond value to 39.8 pW/K. The material inputs are rough, and the weak bond is a chosen value.

## Numerical check

```python
# Result under test: two identical harmonic chains (mass m, spring k, spacing a)
# joined by one bond k' transmit the energy fraction
#     tau(q) = 1 / (1 + eta^2 tan^2(q a / 2)),   eta = k/k' - 1,   0 < q a < pi.
# The complex amplitudes, measured from the middle of the bond, are
#     T = 1 / (1 - i eta tan(q a / 2)),   R = 1 - T   (time factor exp(-i w t)).
# Tests use units m = k = a = 1; the SiC example uses SI units internally.
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.constants import hbar, h, k as kB, atomic_mass


def tau_wavenumber(qa, bond):
    """Derived transmission; bond = k'/k."""
    return 1 / (1 + (1 / bond - 1)**2 * np.tan(qa / 2)**2)


def chain_modes(n_sites, bond):
    """Squared frequencies and modes of a free chain with altered middle bond."""
    springs = np.ones(n_sites - 1)
    springs[n_sites // 2 - 1] = bond
    diagonal = np.zeros(n_sites)
    diagonal[:-1] += springs
    diagonal[1:] += springs
    values, vectors = eigh_tridiagonal(diagonal, -springs)
    return np.clip(values, 0, None), vectors


def packet_fraction(modes, bond, q0, pin=0.0):
    """Energy fraction right of the bond after a packet has crossed it,
    and the derived transmission averaged over the packet's spectrum."""
    values, vectors = modes
    n = len(values)
    site = np.arange(n)
    width = 40.0
    wave = np.exp(-(site - n / 4)**2 / (4 * width**2) + 1j * q0 * site)
    q = 2 * np.pi * np.fft.fftfreq(n)
    w_q = np.sqrt(pin + 4 * np.sin(q / 2)**2)
    spectrum = np.fft.fft(wave)
    velocity = np.fft.ifft(-1j * w_q * spectrum).real
    speed = np.sin(q0) / np.sqrt(pin + 4 * np.sin(q0 / 2)**2)
    time = (n / 2) / speed
    w = np.sqrt(values + pin)
    a, b = vectors.T @ wave.real, vectors.T @ velocity
    u = vectors @ (a * np.cos(w * time)
                   + b * time * np.sinc(w * time / np.pi))
    v = vectors @ (b * np.cos(w * time) - a * w * np.sin(w * time))
    springs = np.ones(n - 1)
    springs[n // 2 - 1] = bond
    on_site = 0.5 * v**2 + 0.5 * pin * u**2
    in_bond = 0.5 * springs * np.diff(u)**2
    right = on_site[n // 2:].sum() + in_bond[n // 2:].sum()
    weight = w_q**2 * abs(spectrum)**2
    predicted = np.sum(weight * tau_wavenumber(q, bond)) / weight.sum()
    return right / (on_site.sum() + in_bond.sum()), predicted


def scatter(w2, masses, springs, new_bond):
    """Amplitudes from stepping displacement and spring force through a cell.
    springs[0] joins cells and is replaced by new_bond at the interface.
    Returns (Bloch factor, r, t), or None outside the bands."""
    def cell(first):
        total = np.eye(2)
        for mass, spring in zip(masses, [first] + list(springs[1:])):
            step = np.array([[1, 1 / spring], [0, 1]])
            kick = np.array([[1, 0], [-mass * w2, 1]])
            total = kick @ step @ total
        return total
    bulk, altered = cell(springs[0]), cell(new_bond)
    half_trace = np.trace(bulk) / 2
    if abs(half_trace) >= 1:
        return None
    bloch = half_trace + 1j * np.sqrt(1 - half_trace**2)
    force = (bloch - bulk[0, 0]) / bulk[0, 1]
    if force.imag < 0:          # select energy flow to the right
        bloch, force = np.conj(bloch), np.conj(force)
    forward = np.array([1, force])
    backward = forward.conj()
    matrix = np.column_stack([altered @ backward, -forward])
    r, t = np.linalg.solve(matrix, -altered @ forward)
    return bloch, r, t


# ---- wave packets obeying Newton's equations, soft and stiff bond
packet_rows = []
for bond in (1 / 3, 3.0):
    modes = chain_modes(1600, bond)
    for q0, pin in ((1.0, 0.0), (2.0, 0.0), (2.5, 0.0), (1.5, 1.0)):
        found, expected = packet_fraction(modes, bond, q0, pin)
        assert abs(found - expected) < 1e-4, (bond, q0, pin, found, expected)
        packet_rows.append((bond, q0, pin, found, expected))
    if bond > 1:                # bound mode above the band
        top_found = modes[0][-1]
        top_formula = 4 * bond**2 / (2 * bond - 1)
        assert abs(top_found - top_formula) < 1e-8
    else:                       # no mode above the band
        assert modes[0][-1] < 4

# ---- complex amplitudes over many bonds and wavenumbers
worst_amplitude = 0.0
for bond in (0.05, 1 / 3, 0.8, 1.0, 2.0, 50.0):
    for qa in np.linspace(0.05, 3.1, 40):
        bloch, r, t = scatter(4 * np.sin(qa / 2)**2, [1.0], [1.0], bond)
        T_mid, R_mid = t / bloch, r / bloch
        T_formula = 1 / (1 - 1j * (1 / bond - 1) * np.tan(qa / 2))
        error = max(abs(T_mid - T_formula), abs(R_mid - (1 - T_formula)))
        worst_amplitude = max(worst_amplitude, error)
        assert abs(abs(r)**2 + abs(t)**2 - 1) < 1e-9
assert worst_amplitude < 1e-9

# ---- thermal conductance
def heat_kernel(w, temperature):
    x = hbar * w / (2 * kB * temperature)
    return (x / np.sinh(x))**2


def conductance(eta, w_max, temperature, nodes=400):
    """Two-reservoir conductance of one chain; temperature None = classical."""
    s, weight = np.polynomial.legendre.leggauss(nodes)
    s, weight = (s + 1) / 2, weight / 2
    tau = (1 - s**2) / (1 - s**2 + eta**2 * s**2)
    kernel = 1.0 if temperature is None else heat_kernel(w_max * s, temperature)
    return kB * w_max / (2 * np.pi) * np.sum(weight * kernel * tau)


def classical_formula(eta, w_max):
    beta = np.sqrt(eta**2 - 1)
    integral = -1 / beta**2 + (1 + beta**2) * np.arctan(beta) / beta**3
    return kB * w_max / (2 * np.pi) * integral


for eta_test in (1.5, 2.0, 6.0):
    ratio = conductance(eta_test, 2.0, None) / classical_formula(eta_test, 2.0)
    assert abs(ratio - 1) < 1e-9

# Hot left half (random velocities, kB*temperature = 1 per mode), cold right half:
# the steady growth of energy on the right is the classical conductance over kB.
bond_ratio = 1 / 3
eta = 1 / bond_ratio - 1
n_sites = 800
half = n_sites // 2
values, vectors = chain_modes(n_sites, bond_ratio)
w_modes = np.sqrt(values)


def energy_on_right(time):
    left, right = vectors[:half], vectors[half:]
    v_response = (right * np.cos(w_modes * time)) @ left.T
    u_response = (right * time * np.sinc(w_modes * time / np.pi)) @ left.T
    return np.sum(v_response**2) + np.sum(np.diff(u_response, axis=0)**2)


flow_found = (energy_on_right(350.0) - energy_on_right(100.0)) / 250.0
flow_formula = classical_formula(eta, 2.0) / kB
# one per cent allows for the decaying start-up transient
assert abs(flow_found / flow_formula - 1) < 0.01

# ---- SiC example, rough typical inputs
lattice = 0.436e-9              # cubic lattice constant, m
speed_L, speed_T = 13.0e3, 7.5e3    # sound speeds along [111], m/s
morse = 18e9                    # Morse exponent of a covalent bond, 1/m
temperature = 300.0
mass_Si, mass_C = 28.0855 * atomic_mass, 12.011 * atomic_mass
mass = mass_Si + mass_C
spacing = lattice / np.sqrt(3)
area = np.sqrt(3) / 4 * lattice**2
k_bulk = mass * (speed_L / spacing)**2
k_weak = bond_ratio * k_bulk
w_unit = np.sqrt(k_bulk / mass)
w_max = 2 * w_unit
G = conductance(eta, w_max, temperature)
G_perfect = conductance(0.0, w_max, temperature)
G_classical = classical_formula(eta, w_max)
node_shift = abs(conductance(eta, w_max, temperature, 200) / G - 1)
assert node_shift < 1e-8
G_low = conductance(eta, w_max, 2.0)
G_quantum = np.pi**2 * kB**2 * 2.0 / (3 * h)
assert abs(G_low / G_quantum - 1) < 1e-3


def conductance_by_scattering(masses, springs, new_bond, top, split, points):
    """Conductance below and above frequency split, in units of w_unit."""
    step = top / points
    parts = [0.0, 0.0]
    for w in (np.arange(points) + 0.5) * step:
        result = scatter(w**2, masses, springs, new_bond)
        if result is not None:
            term = abs(result[2])**2 * heat_kernel(w * w_unit, temperature)
            parts[int(w > split)] += term
    return np.array(parts) * step * w_unit * kB / (2 * np.pi)


G_scatter = conductance_by_scattering([1.0], [1.0], bond_ratio, 2.0, 3.0, 2000)
assert abs(G_scatter[0] / G - 1) < 1e-3

# Motion inside the bilayer: equal springs 2k keep the sound speed and give the
# lowest optical frequency that a nearest-neighbour two-atom chain then allows.
part = [mass_Si / mass, mass_C / mass]
inner_bond = 1 / (1 / bond_ratio - 1 / 2)
edge_low, edge_high = 2 / np.sqrt(part[0]), 2 / np.sqrt(part[1])
optical_top = 2 * np.sqrt(1 / part[0] + 1 / part[1])
two_atom = [conductance_by_scattering(part, [2.0, 2.0], inner_bond, optical_top,
                                      (edge_low + edge_high) / 2, points)
            for points in (2000, 4000)]
two_atom_shift = abs(two_atom[0].sum() / two_atom[1].sum() - 1)
assert two_atom_shift < 5e-3

# Sideways coupling on a square lattice with the same area per site.
k_side = mass * speed_T**2 / area


def conductance_side(k_lateral, mesh):
    s, weight = np.polynomial.legendre.leggauss(400)
    s, weight = (s + 1) / 2, weight / 2
    tau = (1 - s**2) / (1 - s**2 + eta**2 * s**2)
    angle = (np.arange(mesh) + 0.5) * np.pi / mesh
    total = 0.0
    for ax in angle:
        for ay in angle:
            pin = 2 * k_lateral / mass * (2 - np.cos(ax) - np.cos(ay))
            w = np.sqrt(pin + (w_max * s)**2)
            total += np.sum(weight * tau * heat_kernel(w, temperature)
                            * w_max**2 * s / w)
    return kB * total / (2 * np.pi * mesh**2)


assert abs(conductance_side(0.0, 2) / G - 1) < 1e-9
G_side = conductance_side(k_side, 32)
side_shift = abs(conductance_side(k_side, 16) / G_side - 1)
assert side_shift < 0.01

# Two transverse polarizations with the same ratio k'/k.
G_transverse = 2 * conductance(eta, 2 * speed_T / spacing, temperature)

# Thermal stretch of the weak bond in an isolated chain, and the first-order
# stiffness change with the bond held at that stretch. In a vibrating bond the
# changes from stretch and compression largely cancel, so the two held cases
# don't measure the anharmonic change of the conductance.
stretch = vectors[half] - vectors[half - 1]
classical_sum = np.sum(stretch[1:]**2 / values[1:])
assert abs(classical_sum * bond_ratio - 1) < 1e-6   # variance = kB*Temp/k'
w_si = w_unit * w_modes[1:]
variance = np.sum(stretch[1:]**2 * hbar / (2 * mass * w_si)
                  / np.tanh(hbar * w_si / (2 * kB * temperature)))
rms_stretch = np.sqrt(variance)
stiffness_change = 3 * morse * rms_stretch
assert stiffness_change < 1
G_soft = conductance(1 / (bond_ratio * (1 - stiffness_change)) - 1,
                     w_max, temperature)
G_stiff = conductance(1 / (bond_ratio * (1 + stiffness_change)) - 1,
                      w_max, temperature)

# ---- output
print("Packets: k'/k, qa, on-site k, found, formula")
for row in packet_rows:
    print("  %.4f  %.1f  %.1f  %.6f  %.6f" % row)
print("Largest amplitude error: %.1e" % worst_amplitude)
print("Bound mode k'=3k, w^2 m/k: %.6f, formula %.6f"
      % (top_found, top_formula))
print("Hot-cold flow / (kB dT sqrt(k/m)): %.5f, formula %.5f"
      % (flow_found, flow_formula))
print("SiC inputs (rough): lattice constant %.3f nm" % (lattice * 1e9))
print("  sound speeds L, T: %.1f, %.1f km/s" % (speed_L / 1e3, speed_T / 1e3))
print("  Morse exponent: %.0f 1/nm" % (morse / 1e9))
print("  temperature: %.0f K" % temperature)
print("Bilayer mass: %.3f u" % (mass / atomic_mass))
print("Bilayer spacing: %.4f nm" % (spacing * 1e9))
print("Area per chain: %.5f nm^2" % (area * 1e18))
print("Bulk spring k: %.1f N/m" % k_bulk)
print("Weak bond k': %.1f N/m, eta = %.3f" % (k_weak, eta))
print("Cutoff frequency: %.2f THz" % (w_max / (2 * np.pi) / 1e12))
print("Cutoff hbar*w/kB: %.0f K" % (hbar * w_max / kB))
print("Half-transmission frequency: %.2f THz"
      % (w_max / np.sqrt(1 + eta**2) / (2 * np.pi) / 1e12))
print("qa/pi, frequency (THz), transmission")
for fraction in (0.1, 0.25, 0.5, 0.75, 0.9):
    qa = fraction * np.pi
    print("  %.2f  %.2f  %.4f" % (fraction, w_max * np.sin(qa / 2)
          / (2 * np.pi) / 1e12, tau_wavenumber(qa, bond_ratio)))
print("G per chain, weak bond: %.2f pW/K" % (G * 1e12))
print("G per chain, k'=k: %.2f pW/K" % (G_perfect * 1e12))
print("Ratio weak/perfect: %.4f" % (G / G_perfect))
print("G per area, uncoupled chains: %.0f MW/(m^2 K)" % (G / area / 1e6))
print("G classical limit: %.2f pW/K" % (G_classical * 1e12))
print("G at 2 K: %.4f pW/K, low-T law %.4f pW/K"
      % (G_low * 1e12, G_quantum * 1e12))
print("Quadrature shift, 200 to 400 nodes: %.1e" % node_shift)
print("Neglected effects, G per chain in pW/K:")
print("  two-atom chain, acoustic: %.2f" % (two_atom[1][0] * 1e12))
print("  two-atom chain, optical: %.2f" % (two_atom[1][1] * 1e12))
print("  two-atom mesh shift: %.1e" % two_atom_shift)
print("  side spring: %.1f N/m" % k_side)
print("  with side coupling: %.2f" % (G_side * 1e12))
print("  side mesh shift: %.1e" % side_shift)
print("  two transverse branches add: %.2f" % (G_transverse * 1e12))
print("  rms stretch of weak bond: %.2f pm" % (rms_stretch * 1e12))
print("  relative stiffness change: %.3f" % stiffness_change)
print("  G with bond held at rms stretch, compression: %.2f, %.2f"
      % (G_soft * 1e12, G_stiff * 1e12))
print("done: every assertion held")
```

It prints:

```
Packets: k'/k, qa, on-site k, found, formula
  0.3333  1.0  0.0  0.455704  0.455704
  0.3333  2.0  0.0  0.093440  0.093440
  0.3333  2.5  0.0  0.026868  0.026868
  0.3333  1.5  1.0  0.223633  0.223633
  3.0000  1.0  0.0  0.882798  0.882798
  3.0000  2.0  0.0  0.481159  0.481159
  3.0000  2.5  0.0  0.198983  0.198983
  3.0000  1.5  1.0  0.721576  0.721576
Largest amplitude error: 1.7e-14
Bound mode k'=3k, w^2 m/k: 7.200000, formula 7.200000
Hot-cold flow / (kB dT sqrt(k/m)): 0.15050, formula 0.15050
SiC inputs (rough): lattice constant 0.436 nm
  sound speeds L, T: 13.0, 7.5 km/s
  Morse exponent: 18 1/nm
  temperature: 300 K
Bilayer mass: 40.096 u
Bilayer spacing: 0.2517 nm
Area per chain: 0.08231 nm^2
Bulk spring k: 177.6 N/m
Weak bond k': 59.2 N/m, eta = 2.000
Cutoff frequency: 16.44 THz
Cutoff hbar*w/kB: 789 K
Half-transmission frequency: 7.35 THz
qa/pi, frequency (THz), transmission
  0.10  2.57  0.9088
  0.25  6.29  0.5930
  0.50  11.62  0.2000
  0.75  15.19  0.0411
  0.90  16.24  0.0062
G per chain, weak bond: 99.77 pW/K
G per chain, k'=k: 190.92 pW/K
Ratio weak/perfect: 0.5226
G per area, uncoupled chains: 1212 MW/(m^2 K)
G classical limit: 107.31 pW/K
G at 2 K: 1.8925 pW/K, low-T law 1.8929 pW/K
Quadrature shift, 200 to 400 nodes: 2.9e-15
Neglected effects, G per chain in pW/K:
  two-atom chain, acoustic: 109.39
  two-atom chain, optical: 0.07
  two-atom mesh shift: 2.2e-08
  side spring: 45.5 N/m
  with side coupling: 39.80
  side mesh shift: 1.6e-05
  two transverse branches add: 120.70
  rms stretch of weak bond: 8.74 pm
  relative stiffness change: 0.472
  G with bond held at rms stretch, compression: 57.33, 134.30
done: every assertion held
```
